Appendix: Separating interface charge, bulk charge and work-function difference with a thickness series

1. Premises and conventions

A metal gate, an insulating film of thickness t and a GaN layer form a one-dimensional capacitor. The coordinate x runs from the gate (x = 0) to the semiconductor interface (x = t), and the electric field E is positive along +x. The electrostatic potential is ψ, with E = −dψ/dx, and q > 0 is the elementary charge. The gate voltage V_G is measured relative to the GaN bulk. The derivation uses these premises.

(a) The film has one permittivity ε, the same for every thickness.
(b) No current flows, so the Fermi level is constant within the gate and within the semiconductor.
(c) The gate metal and the GaN doping are the same throughout the series. The work functions W_m of the gate and W_s of the flat-band semiconductor are therefore fixed.
(d) The interface plane x = t carries a net charge Q_f per area at flat band. It includes fixed charge, the charge of occupied interface traps, and the bound charge left where the GaN polarization ends. Q_f does not depend on t.
(e) The film carries a uniform charge density ρ that does not depend on t.
(f) A further sheet Q_g per area may lie inside the film at a fixed distance d < t from the gate.

Flat band means that the field in the semiconductor is zero up to its surface. The gate voltage that produces this state is V_FB.

2. From the gate voltage to the film voltage

The local vacuum level is an electron energy equal to −qψ, up to a common constant. At the gate it lies W_m above the gate Fermi level E_Fm, and at the flat-band semiconductor surface it lies W_s above the semiconductor Fermi level E_Fs:

−qψ(0) = E_Fm + W_m,  −qψ(t) = E_Fs + W_s.

A positive gate voltage lowers the electron energies of the gate, so E_Fs − E_Fm = qV_G. Subtracting the second relation from the first gives

−q[ψ(0) − ψ(t)] = −qV_FB + W_m − W_s.

With φ_ms = (W_m − W_s)/q, a quantity in volts, this becomes

V_FB = φ_ms + V_ox,  V_ox = ψ(0) − ψ(t) = ∫₀ᵗ E dx.  (A1)

3. The field in the film

Consider first a general volume density ρ(x) together with Q_f. Gauss's law across the plane x = t equates the jump of permittivity times field to Q_f. The field on the semiconductor side is zero, so just inside the film

−εE(t) = Q_f.

Within the film, Gauss's law reads dE/dx = ρ(x)/ε. Integration from x to t gives

E(x) = −(1/ε) [Q_f + ∫ₓᵗ ρ(x′) dx′].  (A2)

The field at x is thus set by the charge between x and the semiconductor. Insertion into (A1) gives

V_ox = −(1/ε) [Q_f t + ∫₀ᵗ dx ∫ₓᵗ ρ(x′) dx′].

The double integral covers the triangle 0 < x < x′ < t. When x is integrated first, it runs from 0 to x′ and contributes the factor x′. Hence

V_FB = φ_ms − (1/ε) [Q_f t + ∫₀ᵗ x ρ(x) dx].  (A3)

Each charge is weighted by its distance from the gate. The countercharge on the gate sits at x = 0 and has zero weight.

4. The three charge terms

For uniform ρ the integral in (A3) is ρt²/2.

The sheet Q_g adds −Q_g/ε to the field for x < d and nothing for x > d, because (A2) counts the charge on the semiconductor side of x. Its contribution to V_ox is −Q_g d/ε. The sum is

V_FB(t) = φ_ms − Q_g d/ε − (Q_f/ε) t − (ρ/2ε) t².  (A4)

This is a parabola V_FB = a + bt + ct² with

a = φ_ms − Q_g d/ε,  b = −Q_f/ε,  c = −ρ/(2ε).  (A5)

Therefore

Q_f = −εb,  ρ = −2εc,  φ_ms = a + Q_g d/ε.  (A6)

The slope that gives Q_f is the slope at t = 0. At a finite thickness the slope is b + 2ct = −(Q_f + ρt)/ε, which contains the bulk charge as well.

If Q_g = 0, the intercept is φ_ms. Otherwise the series fixes the combination φ_ms − Q_g d/ε, and a separate value of φ_ms requires knowledge of the product Q_g d.

A sheet Q_s at a fixed distance s from the semiconductor behaves differently. Its position is x = t − s, and its contribution is

−Q_s (t − s)/ε = −(Q_s/ε) t + Q_s s/ε.

It adds Q_s to the charge read from the slope and raises the intercept by Q_s s/ε. In what follows Q_s = 0.

5. Three thicknesses determine the parabola

Let V₁, V₂, V₃ be the flat-band voltages at three different thicknesses t₁, t₂, t₃. For a parabola, the difference quotient between two thicknesses is

(V₂ − V₁)/(t₂ − t₁) = b + c(t₁ + t₂),

and likewise for the pair 2, 3. Subtracting the two quotients removes b and leaves c(t₃ − t₁). Hence

c = [(V₃ − V₂)/(t₃ − t₂) − (V₂ − V₁)/(t₂ − t₁)]/(t₃ − t₁),
b = (V₂ − V₁)/(t₂ − t₁) − c(t₁ + t₂),
a = V₁ − bt₁ − ct₁².  (A7)

The three coefficients are unique because no denominator vanishes. Two thicknesses would leave c undetermined.

6. Least squares for a longer series

Let N ≥ 3 different thicknesses be equally spaced, with mean t̄. Put u = t − t̄, and let ⟨…⟩ denote the average over the series. By symmetry ⟨u⟩ = ⟨u³⟩ = 0. With m₂ = ⟨u²⟩ and m₄ = ⟨u⁴⟩, write the parabola as

V = v + βu + γ(u² − m₂).

The functions 1, u and u² − m₂ are mutually orthogonal over the series:

⟨u⟩ = 0,  ⟨u² − m₂⟩ = 0,  ⟨u(u² − m₂)⟩ = 0.

Setting the derivatives of the summed squared deviation with respect to v, β and γ to zero therefore gives three uncoupled equations, with the solutions

v = ⟨V⟩,  β = ⟨uV⟩/m₂,  γ = ⟨(u² − m₂)V⟩/(m₄ − m₂²).  (A8)

The last denominator is ⟨(u² − m₂)²⟩. It is positive, since u² cannot take a single value at three or more different thicknesses. Expanding in powers of t yields

c = γ,  b = β − 2γt̄,  a = v − βt̄ + γ(t̄² − m₂).  (A9)

A straight-line fit to the same data omits γ. By orthogonality its slope is still β = b + 2ct̄. The interface charge inferred from that line is

Q_line = −εβ = Q_f + ρt̄.  (A10)

The line thus assigns the bulk charge of a film of mean thickness to the interface.

7. Propagation of reading errors

Let the readings have independent errors of standard deviation σ, and let the thicknesses be free of error. A linear combination Σ wᵢVᵢ then has variance σ² Σ wᵢ². The weights in (A8) give

var v = σ²/N,  var β = σ²/(N m₂),  var γ = σ²/[N(m₄ − m₂²)].

The same orthogonality makes the covariances of v, β and γ vanish. From (A9) it follows that

σ_c² = (σ²/N)/(m₄ − m₂²),
σ_b² = (σ²/N) [1/m₂ + 4t̄²/(m₄ − m₂²)],
σ_a² = (σ²/N) [1 + t̄²/m₂ + (t̄² − m₂)²/(m₄ − m₂²)].  (A11)

For a given ε, the standard errors of Q_f and ρ are εσ_b and 2εσ_c.

8. Numerical illustration: ALD Al₂O₃ on GaN

Take a model series of six ALD Al₂O₃ films on GaN with an assumed relative permittivity of 9. The flat-band voltages are made-up readings:

t = 5 nm: V_FB = 0.37 V
t = 10 nm: V_FB = 0.10 V
t = 15 nm: V_FB = −0.23 V
t = 20 nm: V_FB = −0.61 V
t = 25 nm: V_FB = −1.03 V
t = 30 nm: V_FB = −1.51 V

The assumed standard deviation of a reading is σ = 5 mV.

The averages over the series are t̄ = 17.5 nm, m₂ = 72.9 nm² and m₄ − m₂² = 3890 nm⁴. Equation (A8) gives

v = −0.485 V,
β = −75.3 mV/nm,
γ = −1.01 mV/nm².

The coefficients from (A9), with the standard errors from (A11), are

a = 0.597 V, standard error 8.9 mV,
b = −40.0 mV/nm, standard error 1.2 mV/nm,
c = −1.01 mV/nm², standard error 0.033 mV/nm².

Every reading lies within σ of the fitted parabola. With (A6) the charges of the model are

Q_f/q = 1.99 × 10¹² cm⁻², standard error 5.8 × 10¹⁰ cm⁻²,
ρ/q = 1.00 × 10¹⁸ cm⁻³, standard error 3.3 × 10¹⁶ cm⁻³.

Both are positive, in agreement with the fall of V_FB with thickness and its downward curvature.

Without a gate-side sheet, φ_ms = a = 0.597 V. Now suppose instead that a sheet with an assumed Q_g/q = 10¹² cm⁻² lies at an assumed d = 1 nm from the gate. The same readings then give the same Q_f and ρ, but φ_ms = a + Q_g d/ε = 0.617 V. The difference of 20.1 mV exceeds the standard error of a, yet no feature of the thickness dependence reveals it.

A straight line through the six readings would give Q_line/q = 3.74 × 10¹² cm⁻² by (A10), which is 1.88 times the value of Q_f/q from the parabola. The excess is the bulk contribution ρt̄/q = 1.75 × 10¹² cm⁻².